# Cosine Dispersion and Maximum Group Velocity of a Coupled-Resonator Waveguide: verification in Python

```python
"""Coupled-resonator optical waveguide: test of the tight-binding result
    omega(K) = Omega*(1 + kappa*cos(K R)),  v_max = Omega*|kappa|*R at K R = pi/2,
valid to first order in the tail factor eta = exp(-gamma*gap).
Model: slabs (index n_slab, width d) in a cladding (index n_clad), period
R = d + gap, field u(z) parallel to the slabs, fixed in-plane wavenumber b:
    -u'' + b^2 u = k^2 eps(z) u,   k = omega/c.
Omega = c*k_res is the frequency of one isolated slab mode; q and gamma are its
wavenumber in the slab and its decay constant in the cladding.
The reference band comes from layer transfer matrices, without tight binding.
Lengths in micrometres, times in picoseconds."""
import numpy as np
from scipy.constants import c as c_si
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

c = c_si * 1e6 / 1e12          # micrometre per picosecond
n_slab, n_clad, d, b = 3.5, 1.5, 0.100, 9.0
main_gap = 0.500


def wavenumbers(k):
    return np.sqrt((n_slab * k)**2 - b**2), np.sqrt(b**2 - (n_clad * k)**2)


def mode_condition(k):
    q_k, gamma_k = wavenumbers(k)
    return q_k * np.tan(q_k * d / 2) - gamma_k


# Isolated resonator
k_res = brentq(mode_condition, b / n_slab * (1 + 1e-9),
               b / n_clad * (1 - 1e-9), xtol=1e-14, rtol=1e-14)
q, gamma = wavenumbers(k_res)
Omega = c * k_res
edge = np.cos(q * d / 2)
B2 = 1 / (n_slab**2 * (d / 2 + np.sin(q * d) / (2 * q))
          + n_clad**2 * edge**2 / gamma)


def kappa_formula(gap):
    return -2 * B2 * gamma * edge**2 * np.exp(-gamma * gap) / k_res**2


# Reference band from transfer matrices acting on (u, u')
def half_trace(k, gap):
    q_k, g_k = wavenumbers(k)
    slab = np.array([[np.cos(q_k * d), np.sin(q_k * d) / q_k],
                     [-q_k * np.sin(q_k * d), np.cos(q_k * d)]])
    clad = np.array([[np.cosh(g_k * gap), np.sinh(g_k * gap) / g_k],
                     [g_k * np.sinh(g_k * gap), np.cosh(g_k * gap)]])
    return np.trace(clad @ slab) / 2


def omega_ref(theta, gap):
    """Band frequency at Bloch phase theta = K R."""
    span = 3 * abs(kappa_formula(gap))
    return c * brentq(lambda k: half_trace(k, gap) - np.cos(theta),
                      k_res * (1 - span), k_res * (1 + span),
                      xtol=1e-15, rtol=1e-15)


def speed_ref(theta, gap, h=1e-3):
    slope = (omega_ref(theta + h, gap) - omega_ref(theta - h, gap)) / (2 * h)
    return (d + gap) * slope


# The closed form of the half trace used for the reference band
for k_test in (3.7, 4.0, 4.3):
    qt, gt = wavenumbers(k_test)
    closed = (np.cos(qt * d) * np.cosh(gt * main_gap)
              + (gt**2 - qt**2) / (2 * qt * gt)
              * np.sin(qt * d) * np.sinh(gt * main_gap))
    assert abs(closed - half_trace(k_test, main_gap)) < 1e-10


# Overlap integrals by Gauss-Legendre quadrature, layer by layer
def mode(z):
    z = np.abs(z)
    inside = np.cos(q * z)
    outside = edge * np.exp(-gamma * (z - d / 2))
    return np.sqrt(B2) * np.where(z < d / 2, inside, outside)


R = d + main_gap
nodes, weights = np.polynomial.legendre.leggauss(24)
z_list, w_list, eps_list = [], [], []
for cell in range(-9, 14):
    left = cell * R - d / 2
    for start, length, eps in ((left, d, n_slab**2),
                               (left + d, main_gap, n_clad**2)):
        z_list.append(start + length * (nodes + 1) / 2)
        w_list.append(weights * length / 2)
        eps_list.append(np.full(nodes.size, eps))
z, w, eps_chain = map(np.concatenate, (z_list, w_list, eps_list))


def overlaps(n):
    eps_single = np.where(np.abs(z - n * R) < d / 2, n_slab**2, n_clad**2)
    product = w * mode(z) * mode(z - n * R)
    return np.sum(eps_chain * product), np.sum(eps_single * product)


alpha, beta = np.array([overlaps(n) for n in range(5)]).T
eta = np.exp(-gamma * main_gap)
kappa = kappa_formula(main_gap)
delta_alpha = alpha[0] - 1
assert abs(beta[0] - 1) < 1e-10                       # normalization
assert abs((beta[1] - alpha[1]) / kappa - 1) < 3 * eta**2  # far slabs omitted

# Rayleigh quotient: an upper bound, with an error of second order in eta
excess = []
for theta in (0.0, np.pi / 2, np.pi):
    phases = np.cos(theta * np.arange(5)) * np.array([1, 2, 2, 2, 2])
    omega_q = Omega * np.sqrt(phases @ beta / (phases @ alpha))
    excess.append(omega_q / omega_ref(theta, main_gap) - 1)
assert min(excess) > -1e-10 and max(excess) < eta**2

# Cosine law and maximum speed for several gaps
rows = []
for gap in (0.400, 0.500, 0.650, 0.800):
    kap = kappa_formula(gap)
    v_tb = Omega * abs(kap) * (d + gap)
    v_mid = speed_ref(np.pi / 2, gap)
    grid = np.linspace(0, np.pi, 41)
    band = np.array([omega_ref(t, gap) for t in grid])
    deviation = np.max(np.abs(band - Omega * (1 + kap * np.cos(grid))))
    rows.append((gap, v_tb, v_mid, v_tb / v_mid - 1,
                 deviation / (Omega * abs(kap))))
table = {row[0]: row for row in rows}
assert abs(table[0.5][3]) < 0.01 and table[0.5][4] < 0.10
assert table[0.8][4] < table[0.5][4] / 3
# the speed error at band centre falls as gap*eta^2
scaled = [table[g][3] / (g * np.exp(-2 * gamma * g)) for g in (0.5, 0.8)]
assert abs(scaled[0] / scaled[1] - 1) < 0.15

# Displacement of the speed maximum by the second harmonic of the band
angles = 2 * np.pi * np.arange(32) / 32
samples = np.array([omega_ref(t, main_gap) for t in angles])
J1 = np.mean(samples * np.cos(angles))
J2 = np.mean(samples * np.cos(2 * angles))
peak = minimize_scalar(lambda t: -speed_ref(t, main_gap), bounds=(1.2, 2.0),
                       method="bounded", options={"xatol": 1e-7})
shift_found, shift_formula = peak.x - np.pi / 2, -4 * J2 / J1
v_peak = -peak.fun
# the formula is first order in J2/J1; at this gap it holds to within one percent
assert abs(shift_found / shift_formula - 1) < 0.10

# The self-term -Omega*delta_alpha/2 alone does not give the centre shift
centre_shift = omega_ref(np.pi / 2, main_gap) - Omega
self_term = -Omega * delta_alpha / 2
assert centre_shift > 0 > self_term

# Pulses on a finite chain of coupled amplitudes (common frequency removed)
J = Omega * kappa / 2
sites, sigma, first = np.arange(401), 10.0, 100
energies, vectors = eigh_tridiagonal(np.zeros(401), np.full(400, J))
time = 200 / (2 * abs(J))


def run_pulse(theta):
    start = np.exp(-(sites - first)**2 / (4 * sigma**2) + 1j * theta * sites)
    end = vectors @ (np.exp(-1j * energies * time) * (vectors.T @ start))
    prob = np.abs(end)**2 / np.sum(np.abs(end)**2)
    mean = prob @ sites
    return (mean - first) * R / time, np.sqrt(prob @ (sites - mean)**2)


v_max = Omega * abs(kappa) * R
v_pulse, width_mid = run_pulse(np.pi / 2)
v_off, width_off = run_pulse(np.pi / 4)
assert abs(v_pulse / v_max - 1) < 3e-3      # finite spread of Bloch phases
assert abs(v_off / (v_max * np.sin(np.pi / 4)) - 1) < 3e-3
assert width_mid < 1.01 * sigma and width_off > 1.15 * sigma

band_tb = 2 * Omega * abs(kappa) / (2 * np.pi)
band_ref = (omega_ref(np.pi, main_gap) - omega_ref(0, main_gap)) / (2 * np.pi)
assert abs(band_tb / band_ref - 1) < 0.03

print(f"slab index {n_slab}, cladding index {n_clad}")
print(f"slab width {d*1e3:.0f} nm, gap {main_gap*1e3:.0f} nm, R {R*1e3:.0f} nm")
print(f"in-plane wavenumber b = {b:.1f} rad/um")
print(f"resonance Omega/c = {k_res:.4f} rad/um")
print(f"resonance Omega = {Omega:.2f} rad/ps")
print(f"resonance Omega/(2 pi) = {Omega/(2*np.pi):.2f} THz")
print(f"vacuum wavelength = {2*np.pi/k_res*1e3:.1f} nm")
print(f"q = {q:.4f} rad/um, gamma = {gamma:.4f} 1/um")
print(f"cos^2(q d/2) = {edge**2:.4f}, B^2 = {B2:.4f} 1/um")
print(f"tail factor eta = {eta:.5f}")
print(f"alpha_1 = {alpha[1]:.5f}, beta_1 = {beta[1]:.5f} (quadrature)")
print(f"beta_1 - alpha_1 = {beta[1]-alpha[1]:.6f} (quadrature)")
print(f"kappa = {kappa:.6f} (closed form)")
print(f"J = {J:.4f} rad/ps")
print(f"bandwidth, tight binding = {band_tb:.3f} THz")
print(f"bandwidth, layer matrices = {band_ref:.3f} THz")
print(f"v_max, tight binding = {v_max:.4f} um/ps = {v_max/c:.5f} c")
print(f"group index c/v_max = {c/v_max:.2f}")
print(f"delay per resonator R/v_max = {R/v_max*1e3:.2f} fs")
print(f"speed at KR = pi/2, layer matrices = {table[0.5][2]:.4f} um/ps")
print(f"greatest speed, layer matrices = {v_peak:.4f} um/ps")
print(f"its KR - pi/2, found = {shift_found:.4f} rad")
print(f"its KR - pi/2, from -4 J2/J = {shift_formula:.4f} rad")
print(f"J2/J from layer-matrix band = {J2/J1:.5f}")
print(f"Delta alpha = {delta_alpha:.3e}")
print(f"-Omega Delta alpha/(4 pi) = {self_term/(2*np.pi)*1e3:.1f} GHz")
print(f"true shift at KR = pi/2 = {centre_shift/(2*np.pi)*1e3:.1f} GHz")
print("Rayleigh quotient, relative excess in omega at KR = 0, pi/2, pi:")
print("  " + ", ".join(f"{x:.2e}" for x in excess))
print("gap nm | v_max um/ps | layer-matrix speed at pi/2 um/ps |")
print("  relative speed error | largest band error / half bandwidth")
for gap, v_tb, v_mid, err, dev in rows:
    print(f"{gap*1e3:.0f} | {v_tb:.4f} | {v_mid:.4f} | {err:.2e} | {dev:.4f}")
print(f"pulse: initial width {sigma:.1f} sites, run time {time:.3f} ps")
print(f"pulse speed at KR = pi/2: {v_pulse:.4f} um/ps")
print(f"pulse speed at KR = pi/4: {v_off:.4f} um/ps")
print(f"final width at pi/2: {width_mid:.2f} sites")
print(f"final width at pi/4: {width_off:.2f} sites")
print("verified")
```

It prints:

```
slab index 3.5, cladding index 1.5
slab width 100 nm, gap 500 nm, R 600 nm
in-plane wavenumber b = 9.0 rad/um
resonance Omega/c = 4.0450 rad/um
resonance Omega = 1212.67 rad/ps
resonance Omega/(2 pi) = 193.00 THz
vacuum wavelength = 1553.3 nm
q = 10.9288 rad/um, gamma = 6.6471 1/um
cos^2(q d/2) = 0.7300, B^2 = 0.7368 1/um
tail factor eta = 0.03602
alpha_1 = 0.06375, beta_1 = 0.04800 (quadrature)
beta_1 - alpha_1 = -0.015756 (quadrature)
kappa = -0.015742 (closed form)
J = -9.5448 rad/ps
bandwidth, tight binding = 6.076 THz
bandwidth, layer matrices = 6.106 THz
v_max, tight binding = 11.4538 um/ps = 0.03821 c
group index c/v_max = 26.17
delay per resonator R/v_max = 52.38 fs
speed at KR = pi/2, layer matrices = 11.4800 um/ps
greatest speed, layer matrices = 11.5100 um/ps
its KR - pi/2, found = 0.0724 rad
its KR - pi/2, from -4 J2/J = 0.0723 rad
J2/J from layer-matrix band = -0.01807
Delta alpha = 7.724e-04
-Omega Delta alpha/(4 pi) = -74.5 GHz
true shift at KR = pi/2 = 50.4 GHz
Rayleigh quotient, relative excess in omega at KR = 0, pi/2, pi:
  2.72e-05, 3.93e-06, 1.08e-05
gap nm | v_max um/ps | layer-matrix speed at pi/2 um/ps |
  relative speed error | largest band error / half bandwidth
400 | 18.5545 | 18.6858 | -7.02e-03 | 0.1005
500 | 11.4538 | 11.4800 | -2.29e-03 | 0.0577
650 | 5.2825 | 5.2846 | -3.99e-04 | 0.0252
800 | 2.3388 | 2.3390 | -6.62e-05 | 0.0109
pulse: initial width 10.0 sites, run time 10.477 ps
pulse speed at KR = pi/2: 11.4395 um/ps
pulse speed at KR = pi/4: 8.0889 um/ps
final width at pi/2: 10.01 sites
final width at pi/4: 12.24 sites
verified
```
